An Imaginary Harmonic Phonon Does Not Forbid Hot Cubic HfO2

**Definitions and conventions**

In cubic HfO2, consider the zone-boundary X mode in which the columns of oxygen atoms running along one cubic axis shift along that axis, neighbouring columns by equal and opposite amounts, while Hf stays at rest. Take as a formula unit one Hf and two oxygens from neighbouring columns, so that the two move oppositely. Let u_i be the amplitude in formula unit i, called a cell below. The alternating signs of the pattern are absorbed into u_i, so equal values of all u_i describe a frozen tetragonal distortion. The mean over N cells is

Q = (1/N) Σ_i u_i.

The average structure is cubic when Q = 0, even though the atoms are displaced at any instant. Energies and curvatures are per formula unit, k is Boltzmann's constant and T the temperature. Volume is fixed and the nuclei are classical unless stated otherwise.

The model energy is

U = Σ_i V(u_i) − (J/2N)(Σ_i u_i)²,
V(u) = (J − A)u²/2 + Bu⁴/4,

with A > 0, B > 0 and J > A. The coupling joins every cell equally to every other. This is an idealization, chosen because its free energy can be found without further approximation as N → ∞.

**The belief and its appeal**

The belief runs as follows: a harmonic calculation finds an imaginary phonon in cubic HfO2, so the structure is unstable and cannot exist at any temperature.

The first half is sound for the static energy. Set every u_i = u. The coupling energy per cell is then −Ju²/2, which cancels the J in V:

U/N = −Au²/2 + Bu⁴/4.

Its slope, −Au + Bu³, vanishes at u = 0 and at u = ±u0, where u0² = A/B. At ±u0 the energy is −A²/2B + A²/4B = −A²/4B, so the well depth is E0 = A²/4B. The cubic point is a maximum along this coordinate.

Two oxygens move at speed du/dt, so the kinetic energy per cell is m(du/dt)²/2 with m = 2m_O. The harmonic equation of motion is m d²u/dt² = Au, and hence

ω² = −A/m.

The frequency is imaginary and a small uniform displacement grows. The harmonic free energy offers no rescue: its classical term kT ln(ħω/kT) has no real value for imaginary ω. It is tempting to read this as a verdict on the crystal. It is a verdict on an expansion about a point that is not an energy minimum.

**What stability means at temperature T**

At finite temperature the relevant quantity is the free energy F(Q) per cell at fixed mean distortion. Cubic is locally stable if F''(0) > 0. It is the equilibrium state only if no competing structure, and no liquid, has a lower free energy.

To find F(Q), note that the coupling energy equals −NJQ²/2 and is constant once Q is fixed. What remains is a set of independent cells with a prescribed mean. Introduce a field h and define

z(h) = ∫ exp{−[V(u) − hu]/kT} du.

For any h, the configuration integral of the independent cells at fixed Q can be written as

exp(−NhQ/kT) z(h)^N p_h(Q),

where p_h(Q) is the probability density of the mean when each cell is weighted by exp{−[V(u) − hu]/kT}. The first factor undoes the tilt, since Σu_i = NQ. Now choose h so that the tilted average ⟨u⟩_h equals Q. The density p_h(Q) is then taken at its centre and grows as √N, so its logarithm divided by N vanishes for large N. Taking −kT/N times the logarithm and restoring the coupling gives

F(Q) = hQ − kT ln z(h) − JQ²/2, with ⟨u⟩_h = Q.

The kinetic energy adds a term independent of Q, which is omitted.

Differentiate, remembering that h depends on Q:

dF/dQ = h + Q(dh/dQ) − kT(z'/z)(dh/dQ) − JQ.

Since kT z'/z = ⟨u⟩_h = Q, the two middle terms cancel and dF/dQ = h − JQ. A second derivative gives dh/dQ − J. Differentiating ⟨u⟩_h with respect to h gives

dQ/dh = (⟨u²⟩_h − ⟨u⟩_h²)/kT.

At Q = 0 symmetry gives h = 0 and ⟨u⟩ = 0, so

F''(0) = kT/⟨u²⟩ − J,

where the average uses the weight exp(−V/kT). This replaces the static curvature −A as the criterion for local stability.

**Two limits and a control case**

At low temperature u stays small and the quartic term in V is negligible. The distribution is Gaussian with ⟨u²⟩ = kT/(J − A), so

F''(0) → (J − A) − J = −A.

The static verdict is recovered.

At high temperature the quartic term dominates V. Put u = (4kT/B)^(1/4) y. The weight becomes exp(−y⁴), and

⟨u²⟩ → c(4kT/B)^(1/2), with c = ∫y² exp(−y⁴)dy / ∫exp(−y⁴)dy.

Therefore

F''(0) = √(BkT)/(2c) + terms that stay bounded as T grows.

The bounded terms include −J and a constant left by the quadratic part of V. The first term grows without limit, so the curvature must become positive at some temperature. Within this model, any B > 0 suffices. Whether a real crystal melts first is a separate question.

If B = 0, the Gaussian result holds at every temperature and F''(0) = −A throughout. Heating a purely harmonic crystal cures nothing. Anharmonicity is essential.

**A number**

Take round parameters of a size relevant to HfO2: E0 = 0.090 eV, u0 = 0.030 nm and J = 1.5A. From E0 = Au0²/4,

A = 4(0.090 eV)/(0.030 nm)² = 400 eV/nm²,

and J = 600 eV/nm². With m = 32.0 u the harmonic frequency is 5.53i THz, or 184i cm⁻¹.

The curvature F''(0) changes sign at Tc = 2668 K. At 2900 K, kT = 0.2499 eV and the rms local displacement is 0.02008 nm, so

F''(0) = 0.2499/(0.02008)² − 600 ≈ 20 eV/nm².

The same crystal has static curvature −400 eV/nm² and free-energy curvature +20 eV/nm². A scan of F(Q) from Q = 0 to 0.045 nm at 2900 K also places the minimum at zero. At 1500 K the curvature is −116 eV/nm², and the minimum lies near Q = 0.0225 nm, about 16 meV below the cubic point.

The large-N formula can be compared with finite crystals. At 2900 K it gives F(0.015 nm) − F(0) = 4.46 meV. Direct convolution of the cell distributions gives 4.10 meV for 64 cells and 4.28 meV for 128. Removing an error proportional to 1/N gives 2(4.28) − 4.10 = 4.46 meV.

The cause appears on writing F = U_Q − TS, where U_Q is the thermal average energy at fixed Q and S the entropy. At 2900 K,

F''(0) = U_Q''(0) − TS''(0) = −223 + 243 ≈ 20 eV/nm².

The energy still favours distortion, though less strongly than the static −400 eV/nm². The entropy falls as |Q| grows, and this outweighs the energy.

The cubic state here is not a mixture of cells hopping between two wells. At Q = 0 each cell is distributed as exp(−V/kT), and V has a single minimum because J > A. The double well belongs to the collective displacement.

A static-stiffness frequency can be defined by √(F''(0)/m)/2π. It equals 5.53√(19.8/400) = 1.23 THz at 2900 K. It need not be the position of a sharp phonon peak, since damping has not been calculated.

**What a self-consistent phonon calculation gives**

The self-consistent phonon method, applied to this model, replaces the true distribution by a Gaussian of mean Q and width σ. Using ⟨u²⟩ = Q² + σ² and ⟨u⁴⟩ = Q⁴ + 6Q²σ² + 3σ⁴, the trial free energy is

F_G = (J − A)(Q² + σ²)/2 + B(Q⁴ + 6Q²σ² + 3σ⁴)/4 − (kT/2)ln(2πeσ²) − JQ²/2.

By the Gibbs–Bogoliubov inequality it is an upper bound on F(Q). Setting ∂F_G/∂σ = 0 at Q = 0 and dividing by σ gives

kT/σ² = J − A + 3Bσ².

The Q² terms give the curvature

F_G''(0) = (J − A) + 3Bσ² − J = −A + 3Bσ².

The response of σ to Q does not contribute: σ shifts at order Q² and F_G is stationary in σ, so the effect is of order Q⁴.

The curvature vanishes when σ² = A/3B = u0²/3. The width equation then reads kT/σ² = J, so kT = Ju0²/3 = 0.18 eV, or 2089 K. This is 22% below the model's Tc, and it is only the limit of local stability. The response of σ to Q does enter the quartic term, which becomes B/4 − (3B/2)²/[2(3B/2 + kT/2σ⁴)]. At 2089 K, kT/2σ⁴ = 3J/2u0² = 2.25B, so the coefficient is −0.05B, or −18 meV × (Q/u0)⁴. F_G therefore predicts a first-order transition, near 2120 K with a jump of about 0.013 nm, whereas the exact F has a positive quartic term and a continuous transition. At 2900 K the Gaussian curvature is 86 eV/nm² instead of 20. The method correctly finds a stable hot cubic structure but overstates its stability here. An upper bound on F is not a bound on its curvature.

**Local stability is not the whole answer**

Suppose the cell shape relaxes with the average distortion and adds −g(Q/u0)⁴ to F. This leaves F''(0) unchanged. At Tc the quartic term of F without strain is 34 meV × (Q/u0)⁴, so a larger g makes the total quartic term negative and the transition first order.

For g = 50 meV, with the other parameters held fixed, cubic and distorted states coexist at 2886 K, with a jump of about 0.030 nm. Between 2668 and 2886 K cubic is locally stable but does not have the lowest free energy. This is a deliberately strong case: the static well becomes E0²/(E0 − g) = 0.20 eV deep. It shows why a positive renormalized phonon frequency does not complete a phase diagram.

**Beside real HfO2**

Cubic HfO2 is found, roughly, above 2800 K and below a melting point near 3000 K. The model's Tc lies close to that range because J/A was chosen to put it there; it is not a prediction. The neglected effects, each changed alone, show how uncertain the number is:

- Quantum nuclei lower Tc by about 5 K. At 10 K the quantum curvature is −353 eV/nm², so zero-point motion alone does not stabilize cubic here.
- Including all three arms of the X mode, with amplitudes u_x, u_y and u_z in each cell and an assumed coupling energy (3B/4)(u_x²u_y² + u_y²u_z² + u_z²u_x²) that favours one arm, lowers the local-stability temperature to about 1220 K. The size of this shift depends on the assumed coefficient.
- Raising A by 20% at fixed B and J, as a rough stand-in for a volume change, raises it to 3300 K, above melting.
- With nearest-neighbour coupling of the same total strength, a Monte Carlo run on 6³ and 12³ cells loses long-range order between 0.7 and 0.9 of the long-range Tc, or about 1870 to 2400 K. At Tc itself Q² falls by a factor of 7.9 when the volume grows eightfold, as expected for a cubic average.

The three-arm and short-range corrections favour cubic, while the change in A opposes it. Shifts of this size rule out reading a transition temperature from the model. A prediction for HfO2 needs converged anharmonic free energies, from first-principles forces, for the cubic, tetragonal and liquid phases.

The imaginary phonon therefore supports a limited conclusion: cubic HfO2 is not a static energy minimum at the volume calculated. Whether it exists when hot is decided by free energies, which the harmonic curvature does not contain. The numerical output follows.

Values computed for the example and the checks

```
Input well depth: 0.090 eV per formula unit
Input static displacement u0: 0.030 nm
Input coupling ratio J/A: 1.50
Input hot and cold temperatures: 2900, 1500 K
A: 400.0 eV/nm^2
B: 4.4444e+05 eV/nm^4
J: 600.0 eV/nm^2
Moving mass per formula unit: 31.998 u
Harmonic frequency: 5.527 i THz
Harmonic wavenumber: 184.4 i cm^-1
Unstable modes on 4x4x4 lattice: 7 of 64
Exact long-range-model Tc: 2668.3 K
Thermal energy kT at hot temperature: 0.2499 eV
Hot local rms displacement: 0.02008 nm
Hot free-energy curvature: 19.789 eV/nm^2
Hot energy part of curvature: -222.978 eV/nm^2
Hot entropy part of curvature: 242.768 eV/nm^2
Hot static-stiffness frequency: 1.229 THz
Cold free-energy curvature: -115.801 eV/nm^2
Cold mean displacement: 0.0225 nm
Cold free-energy gain: 15.75 meV per formula unit
B=0 curvature, hot and cold: -400.00, -400.00 eV/nm^2
F(Q)-F(0), hot, Q=0.015 nm: 4.4645 meV
Same from 64 cells: 4.0962 meV
Same from 128 cells: 4.2806 meV
Same extrapolated in cell number: 4.4650 meV
Gaussian-trial instability temperature: 2088.8 K
Gaussian-trial hot rms width: 0.01909 nm
Gaussian-trial hot curvature: 85.836 eV/nm^2
Strain threshold for first order: 34.43 meV
Strong strain gain used: 50.0 meV
Coexistence temperature with strain: 2885.8 K
Displacement jump with strain: 0.0300 nm
Quantum-nuclei Tc: 2663.4 K
Quantum curvature at 10 K: -353.24 eV/nm^2
Three-arm biquadratic coefficient / (B/4): 3.0
Three-arm local-stability temperature: 1224.3 K
Local-stability temperature with A up 20 percent: 3300.4 K
Short-range lattice: T/Tc, rms Q for 6^3 and 12^3 (nm), ratio of Q^2
  0.50  0.02295  0.02268  1.02
  0.70  0.01445  0.01371  1.11
  0.80  0.00865  0.00435  3.96
  0.90  0.00625  0.00207  9.10
  1.00  0.00472  0.00168  7.86
```
